# Flexoelectric bias field in a strain-relaxed ferroelectric film: a program that tests the result

```python
"""Flexoelectric bias of a ferroelectric film with relaxing misfit strain.

Result under test: an in-plane strain u(z) falling linearly from u0 at the
substrate (z = 0) to zero at the top (z = t) acts as a field f*du/dz, of size
f*u0/t, and moves the centre of the hysteresis loop by -f*du/dz.
Symbols: f effective flexocoupling coefficient (V), P polarization (C/m2),
a, b Landau constants, k gradient-energy constant, eps_b background
permittivity, Ec coercive field, Ps spontaneous polarization. SI units inside.
"""
import numpy as np
from scipy.constants import e, epsilon_0, pi
from scipy.optimize import minimize_scalar

# Inputs: rough values for epitaxial Hf0.5Zr0.5O2 and round model parameters
t, u0, f = 10e-9, 0.01, 5.0
Ps, Ec, lattice, E_break = 0.20, 1.0e8, 0.51e-9, 4.0e8
k, eps_b = 1.0e-9, 10.0
grading = 0.20            # relative change of a caused by strain u0
decay = 3e-9              # decay length of the curved strain profile
c_ratio = 0.25            # c12/c11
dead, eps_dead = 1e-9, 20.0
work_diff = 0.2           # electrode work-function difference, eV
d_alpha, d_temp = 5e-6, 100.0
KVCM = 1e5                # V/m in one kV/cm

a = -3 * np.sqrt(3) * Ec / (2 * Ps)
b = -a / Ps**2

# Discretized film
n = 81
z = np.linspace(0, t, n)
h = z[1] - z[0]
weight = np.full(n, h)
weight[[0, -1]] = h / 2
diff = np.diff(np.eye(n), axis=0)             # differences across each bond
mid = 0.5 * (np.eye(n)[1:] + np.eye(n)[:-1])  # mean across each bond
gradient_matrix = k / h * diff.T @ diff
u_linear = u0 * (1 - z / t)
tail = np.exp(-t / decay)
u_curved = u0 * (np.exp(-z / decay) - tail) / (1 - tail)


def flexo_force(u, coupling, antisymmetric=False):
    """Minus the derivative of the flexoelectric energy with respect to P."""
    direct = mid.T @ (diff @ u)
    if antisymmetric:
        return coupling / 2 * (direct - diff.T @ (mid @ u))
    return coupling * direct


def switching_fields(force, a_local):
    """Turning points of the applied field along stationary film states."""
    turning = []
    for side in (-1, 1):
        means = side * np.linspace(0.08, 0.15, 141)
        P, E = np.full(n, means[0]), 0.0
        fields = []
        for p in means:
            for _ in range(30):
                res = (weight * (a_local * P + b * P**3
                                 + (P - p) / (epsilon_0 * eps_b) - E)
                       + gradient_matrix @ P - force)
                J = np.zeros((n + 1, n + 1))
                J[:n, :n] = gradient_matrix + np.diag(
                    weight * (a_local + 3 * b * P**2
                              + 1 / (epsilon_0 * eps_b)))
                J[:n, n] = -weight
                J[n, :n] = weight / t
                rhs = -np.append(res, weight @ P / t - p)
                step = np.linalg.solve(J, rhs)
                P = P + step[:n]
                E = E + step[n]
                if np.max(abs(step[:n])) < 1e-11 and abs(step[n]) < 1.0:
                    break
            else:
                raise RuntimeError("film state did not converge")
            fields.append(E)
        fields = np.array(fields)
        i = np.argmax(fields) if side < 0 else np.argmin(fields)
        assert 0 < i < len(fields) - 1
        turning.append(fields[i])
    return turning[0], turning[1]


def centre(pair):
    return 0.5 * (pair[0] + pair[1])


a_flat = np.full(n, a)
a_graded = a * (1 + grading * u_curved / u0)
bias = f * u0 / t

# Linear relaxation: loop centre and half-width
linear = switching_fields(flexo_force(u_linear, f), a_flat)
assert abs(centre(linear) / bias - 1) < 2e-3
assert abs((linear[0] - linear[1]) / (2 * Ec) - 1) < 2e-3

# Curved relaxation with the same end strains
curved = centre(switching_fields(flexo_force(u_curved, f), a_flat))
assert abs(curved / bias - 1) < 0.02
peak = np.max(abs(f * np.gradient(u_curved, z, edge_order=2)))
peak_formula = f * u0 / (decay * (1 - tail))
assert abs(peak / peak_formula - 1) < 5e-3

# Electrostriction alone gives no bias; with flexocoupling a small change
striction_only = centre(switching_fields(np.zeros(n), a_graded))
assert abs(striction_only) < 1e-4 * bias
both = centre(switching_fields(flexo_force(u_curved, f), a_graded))
assert abs(both / bias - 1) < 0.05

# Antisymmetric coupling: same bulk force, different surface term
force_anti = flexo_force(u_linear, f, True)
force_direct = flexo_force(u_linear, f)
assert np.allclose(force_anti[1:-1], force_direct[1:-1], rtol=1e-8)
anti = centre(switching_fields(force_anti, a_flat))
assert abs(anti / (bias / 2) - 1) < 0.03


# Tensor content: relax the normal strain by minimizing the elastic energy
def elastic_energy(e33, u):
    return 0.5 * (2 * u**2 + e33**2) + c_ratio * (u**2 + 2 * u * e33)


e33 = minimize_scalar(lambda x: 1e4 * elastic_energy(x * u0, u0)).x * u0
tensor_fields = []
for f_long in (f, -f):
    from_strains = (f * 2 * u0 + f_long * e33) / t
    from_formula = 2 * (f - c_ratio * f_long) * u0 / t
    assert abs(from_strains / from_formula - 1) < 1e-5
    tensor_fields.append(from_strains)

# Dislocation spacing from counting lattice columns at bottom and top
b_edge = lattice / np.sqrt(2)
length = 1e-3
extra = np.floor(length / b_edge) - np.floor(length / (b_edge * (1 + u0)))
spacing = length / extra
assert abs(spacing / (b_edge / u0) - 1) < 0.02

# Charge between film and dead layer that matches the flexoelectric voltage
offset_voltage = f * u0
sigma = offset_voltage * epsilon_0 * eps_dead / dead


def circuit_centre(charge):
    P = np.linspace(-0.2, 0.2, 40001)
    E_film = a * P + b * P**3
    # unknowns: dead-layer field and total voltage
    M = np.array([[epsilon_0 * eps_dead, 0.0], [-dead, 1.0]])
    rhs = np.array([epsilon_0 * eps_b * E_film + P - charge, t * E_film])
    V = np.linalg.solve(M, rhs)[1]
    left, right = V[P < 0], V[P > 0]
    i, j = np.argmax(left), np.argmin(right)
    assert 0 < i < len(left) - 1 and 0 < j < len(right) - 1
    return 0.5 * (left[i] + right[j])


charge_shift = circuit_centre(sigma) - circuit_centre(0.0)
assert abs(charge_shift / (-offset_voltage) - 1) < 1e-3

# Neglected effects and scales
point_charge_scale = e / (4 * pi * epsilon_0 * lattice)
work_bias = work_diff / t
thermal_bias = f * d_alpha * d_temp / t
assert abs(bias / KVCM - 50) < 1e-6


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Film thickness", t * 1e9, "nm")
show("Misfit strain at substrate", u0 * 100, "%")
show("Effective flexocoupling f", f, "V")
show("Remanent polarization (rough)", Ps * 100, "uC/cm2")
show("Coercive field (rough)", Ec / KVCM, "kV/cm")
show("Landau a", a, "V m/C")
show("Landau b", b, "V m^5/C^3")
show("Gradient constant k", k, "V m^3/C")
show("Background relative permittivity", eps_b, "")
show("Strain gradient, magnitude", u0 / t, "1/m")
show("Flexoelectric field f*u0/t", bias / KVCM, "kV/cm")
show("Same field", bias / 1e6, "MV/m")
show("Bias / coercive field", 100 * bias / Ec, "%")
show("Voltage offset f*u0", offset_voltage * 1e3, "mV")
show("Ideal memory window 2*Ec*t", 2 * Ec * t, "V")
show("Film model: upper switching field", linear[0] / KVCM, "kV/cm", ".1f")
show("Film model: lower switching field", linear[1] / KVCM, "kV/cm", ".1f")
show("Film model: loop centre", centre(linear) / KVCM, "kV/cm", ".2f")
show("Curved profile decay length", decay * 1e9, "nm")
show("Curved profile: loop centre", curved / KVCM, "kV/cm", ".2f")
show("Curved profile: peak local field", peak / KVCM, "kV/cm", ".1f")
show("Electrostrictive grading of a", grading * 100, "%")
show("Electrostriction only: |loop centre|",
     abs(striction_only) / KVCM, "kV/cm", ".3f")
show("Curved + electrostriction: centre", both / KVCM, "kV/cm", ".2f")
show("Antisymmetric coupling: centre", anti / KVCM, "kV/cm", ".2f")
show("Elastic ratio c12/c11", c_ratio, "")
show("Relaxed normal strain e33", e33 * 100, "%", ".3f")
show("Field if fT = fL = 5 V", tensor_fields[0] / KVCM, "kV/cm", ".1f")
show("Field if fT = 5 V, fL = -5 V", tensor_fields[1] / KVCM, "kV/cm", ".1f")
show("Lattice constant (rough)", lattice * 1e9, "nm")
show("Point-charge scale of f", point_charge_scale, "V", ".2f")
show("Edge Burgers length", b_edge * 1e9, "nm", ".3f")
show("Dislocation spacing (counted)", spacing * 1e9, "nm", ".1f")
show("Work-function difference", work_diff, "eV")
show("Bias from work functions", work_bias / KVCM, "kV/cm")
show("Dead-layer thickness", dead * 1e9, "nm")
show("Dead-layer relative permittivity", eps_dead, "")
show("Interface charge matching the offset", sigma / e / 1e4, "1/cm2", ".2e")
show("Voltage shift from that charge", charge_shift * 1e3, "mV", ".2f")
show("Thermal expansion mismatch", d_alpha, "1/K")
show("Temperature change", d_temp, "K")
show("Thermal change of bias, upper bound", thermal_bias / KVCM, "kV/cm")
show("Breakdown field (rough)", E_break / KVCM, "kV/cm")
show("(Ec + bias) / breakdown field", 100 * (Ec + bias) / E_break, "%")
print("ALL CHECKS PASSED")
```

It prints:

```
Film thickness: 10 nm
Misfit strain at substrate: 1 %
Effective flexocoupling f: 5 V
Remanent polarization (rough): 20 uC/cm2
Coercive field (rough): 1000 kV/cm
Landau a: -1.299e+09 V m/C
Landau b: 3.248e+10 V m^5/C^3
Gradient constant k: 1e-09 V m^3/C
Background relative permittivity: 10
Strain gradient, magnitude: 1e+06 1/m
Flexoelectric field f*u0/t: 50 kV/cm
Same field: 5 MV/m
Bias / coercive field: 5 %
Voltage offset f*u0: 50 mV
Ideal memory window 2*Ec*t: 2 V
Film model: upper switching field: 1050.0 kV/cm
Film model: lower switching field: -950.0 kV/cm
Film model: loop centre: 50.00 kV/cm
Curved profile decay length: 3 nm
Curved profile: loop centre: 50.00 kV/cm
Curved profile: peak local field: 172.7 kV/cm
Electrostrictive grading of a: 20 %
Electrostriction only: |loop centre|: 0.000 kV/cm
Curved + electrostriction: centre: 50.20 kV/cm
Antisymmetric coupling: centre: 25.00 kV/cm
Elastic ratio c12/c11: 0.25
Relaxed normal strain e33: -0.500 %
Field if fT = fL = 5 V: 75.0 kV/cm
Field if fT = 5 V, fL = -5 V: 125.0 kV/cm
Lattice constant (rough): 0.51 nm
Point-charge scale of f: 2.82 V
Edge Burgers length: 0.361 nm
Dislocation spacing (counted): 36.4 nm
Work-function difference: 0.2 eV
Bias from work functions: 200 kV/cm
Dead-layer thickness: 1 nm
Dead-layer relative permittivity: 20
Interface charge matching the offset: 5.53e+12 1/cm2
Voltage shift from that charge: -50.00 mV
Thermal expansion mismatch: 5e-06 1/K
Temperature change: 100 K
Thermal change of bias, upper bound: 2.5 kV/cm
Breakdown field (rough): 4000 kV/cm
(Ec + bias) / breakdown field: 26.25 %
ALL CHECKS PASSED
```
